\section*{What a moving wafer records}

\textbf{Student:} My mask is a hexagonal array of holes for patterning resist on a sapphire wafer. The pitch is $L=$ 600 nm, the hole diameter is $d=$ 300 nm, and the light has wavelength $\lambda=$ 365 nm in the gap. I want to sweep the wafer through one Talbot distance and get half the mask period. Why should a sweep leave any pattern at all?

\textbf{Lecturer:} Because some pairs of diffracted waves keep their relative phase during the sweep. For a line mask those pairs do give half the period. For your holes they give something else, and we shall derive both.

First the conventions. The mask lies at $z=0$, the wafer above it. A scalar plane wave of unit amplitude arrives at normal incidence, with time factor $e^{-i\omega t}$, so $e^{+ik_zz}$ travels towards the wafer. I write $k=2\pi/\lambda$ and $I=|U|^2$. The mask is periodic without end, the gap is uniform, and no wave returns from the wafer. The gap is long enough that we drop evanescent waves.

\textbf{Student:} Which period enters, the hole pitch?

\textbf{Lecturer:} The spacing of the hole rows. The six shortest reciprocal vectors have length
\begin{equation}
G=\frac{4\pi}{\sqrt3\,L}=\frac{2\pi}{p},\qquad p=\frac{\sqrt3}{2}L .
\end{equation}
Here $p=$ 520 nm. The next ring has length $\sqrt3\,G$. It is evanescent when $\lambda>p/\sqrt3$, while the first ring propagates when $\lambda<p$. Your wavelength meets both conditions, so seven waves remain: the zero order and one ring of six. A line mask of period $p$ has its second orders at $2G$, so for $p/2<\lambda<p$ it keeps three waves: the zero order and a ring of two.

The claims are these. The image repeats along $z$ with
\begin{equation}
z_T=\frac{\lambda}{1-\sqrt{1-\lambda^2/p^2}},
\label{zt}
\end{equation}
and its average over one $z_T$ does not depend on the starting gap. For the three-wave line mask that average has period $p/2$.

\section*{First derivation: counting pairs of orders}

\textbf{Student:} Start with the waves, then.

\textbf{Lecturer:} Let $a_n$ be the Fourier coefficients of the field just behind the mask and $\mathbf G_n$ their transverse wave vectors. The Helmholtz equation fixes the longitudinal wave numbers:
\begin{equation}
U=\sum_n a_n e^{i\mathbf G_n\cdot\mathbf r+ik_nz},\qquad k_n=\sqrt{k^2-G_n^2}.
\end{equation}
The zero order has $k_0=k$. Every member of the ring has the same $k_1=\sqrt{k^2-G^2}$. The intensity is a sum over ordered pairs,
\begin{equation}
I=\sum_{m,n}a_ma_n^*\,e^{i(\mathbf G_m-\mathbf G_n)\cdot\mathbf r}\,e^{i(k_m-k_n)z}.
\label{pairs}
\end{equation}
A pair within the ring does not change with $z$. A pair of the zero order and a ring member oscillates with wave number
\begin{equation}
q=k-k_1=\frac{2\pi}{\lambda}\left(1-\sqrt{1-\frac{\lambda^2}{p^2}}\right).
\end{equation}
Its period is $2\pi/q$, which is Eq.~(\ref{zt}).

\textbf{Student:} I learned $2p^2/\lambda$. Is that wrong?

\textbf{Lecturer:} It is the limit for $\lambda\ll p$. Multiply numerator and denominator of Eq.~(\ref{zt}) by $1+\sqrt{1-\lambda^2/p^2}$:
\begin{equation}
z_T=\frac{p^2}{\lambda}\left(1+\sqrt{1-\frac{\lambda^2}{p^2}}\right)<\frac{2p^2}{\lambda}.
\end{equation}
For your mask $z_T=$ 1266 nm, whereas $2p^2/\lambda=$ 1479 nm.

\textbf{Student:} A slightly longer sweep can hardly hurt.

\textbf{Lecturer:} Average $e^{iqz}$ over a sweep of length $S$. The modulus of the result is
\begin{equation}
\eta=\left|\frac{\sin(qS/2)}{qS/2}\right| .
\end{equation}
It vanishes for $S=z_T$. With $S=2p^2/\lambda$ it is 0.137, so that fraction of the gap-dependent term survives.

Now move the wafer at constant speed through $S=z_T$. The pairs that contain the zero order once drop out of Eq.~(\ref{pairs}). What remains is
\begin{equation}
\bar I=|a_0|^2+\sum_{m,n\in\mathrm{ring}}a_ma_n^*\,e^{i(\mathbf G_m-\mathbf G_n)\cdot\mathbf r}.
\label{ring}
\end{equation}
For the line mask the ring is $n=\pm1$, and
\begin{equation}
\bar I=|a_0|^2+|a_1|^2+|a_{-1}|^2+2\,\mathrm{Re}\left(a_1a_{-1}^*e^{4\pi ix/p}\right).
\label{line}
\end{equation}
The starting gap is gone, and the period is $p/2$.

\textbf{Student:} What if a coarser line mask lets more orders through?

\textbf{Lecturer:} Then the $k_n$ need not share a common beat. In the paraxial approximation they do, because
\begin{equation}
k_n\simeq k-\frac{n^2G^2}{2k}=k-\frac{2\pi n^2}{z_P},\qquad z_P=\frac{2p^2}{\lambda}.
\end{equation}
Over $z_P$ each pair with $m^2\neq n^2$ completes a whole number of cycles and averages to zero. The survivors are $m=n$ and $m=-n$:
\begin{equation}
\bar I=\sum_n|a_n|^2+2\sum_{n>0}\mathrm{Re}\left(a_na_{-n}^*e^{4\pi inx/p}\right).
\label{many}
\end{equation}
If $a_na_{-n}^*$ is real, as for a mask symmetric about $x=0$, the last factor becomes $\cos(4\pi nx/p)$.

\textbf{Student:} And how strong is the three-wave pattern?

\textbf{Lecturer:} Define contrast as $(\bar I_{\max}-\bar I_{\min})/(\bar I_{\max}+\bar I_{\min})$. Take a thin mask with equal clear and opaque lines, transmitting 1 and 0. Its coefficients are $a_0=1/2$ and $a_{\pm1}=1/\pi$. Equation~(\ref{line}) gives
\begin{equation}
C=\frac{2/\pi^2}{1/4+2/\pi^2}=\frac{8}{8+\pi^2},
\label{contrast}
\end{equation}
or 0.448. If the opaque lines instead transmit $-1$, then $a_0=0$ and $a_{\pm1}=2/\pi$, so $C=1$. In that case nothing beats with the ring, and the image is independent of $z$ even without a sweep.

\section*{Second derivation: a point on a circle}

\textbf{Student:} That was bookkeeping. Can you convince me without a table of orders?

\textbf{Lecturer:} Stay at one point $\mathbf r$ and follow the complex field there. Split $U$ into its average over a unit cell, $M(z)$, and the remainder $W(\mathbf r,z)$. The premise is that the remainder has a single transverse frequency:
\begin{equation}
\nabla_t^2W=-G^2W .
\label{single}
\end{equation}
Average the Helmholtz equation over the cell. The transverse Laplacian averages to zero because $U$ is periodic. Subtract the average from the full equation, and two ordinary differential equations appear:
\begin{equation}
M''+k^2M=0,\qquad W''+(k^2-G^2)W=0 .
\end{equation}
Waves travelling towards the wafer give $M=c\,e^{ikz}$ and $W=w(\mathbf r)\,e^{ik_1z}$, with $k_1=\sqrt{k^2-G^2}$. Remove the common factor $e^{ikz}$, which does not affect the intensity:
\begin{equation}
\psi(\mathbf r,z)=c+w(\mathbf r)\,e^{-i(k-k_1)z}.
\end{equation}
In the complex plane $\psi$ runs around a circle with centre $c$ and radius $|w(\mathbf r)|$. Each point of the wafer has its own radius, but all go round at the same rate. They return together after $2\pi/(k-k_1)$, and inserting $k_1$ gives Eq.~(\ref{zt}) again.

\textbf{Student:} You still have to integrate over the circle.

\textbf{Lecturer:} Pair each plane in the first half of the sweep with the plane $z_T/2$ farther on. The two values of $\psi$ lie at opposite ends of a diameter, $c+v$ and $c-v$, with $|v|=|w|$. The parallelogram law gives
\begin{equation}
\frac{|c+v|^2+|c-v|^2}{2}=|c|^2+|v|^2 .
\end{equation}
Every pair has the same mean, so the whole sweep has it too:
\begin{equation}
\bar I(\mathbf r)=|c|^2+|w(\mathbf r)|^2 .
\label{circle}
\end{equation}
Two equal exposures at gaps $z_T/2$ apart therefore give the same image as the sweep.

\textbf{Student:} Where is the doubling?

\textbf{Lecturer:} In the sign of $w$. For lines, Eq.~(\ref{single}) reads $w''=-G^2w$, so $w=\alpha\cos Gx+\beta\sin Gx$. A shift by $p/2$ changes $Gx$ by $\pi$ and turns $w$ into $-w$. The modulus squared does not notice, so $\bar I$ has period $p/2$.

The contrast follows as well. With a clear line centred at $x=0$, symmetry gives $\beta=0$. The cosine is orthogonal to the mean and to the dropped waves, so it can be projected from the mask itself:
\begin{equation}
\alpha=\frac2p\int_{-p/4}^{p/4}\cos Gx\,dx=\frac2\pi,\qquad c=\frac12 .
\end{equation}
The dose is proportional to $1/4+4/\pi^2$ at the maxima and to $1/4$ at the minima, which reproduces Eq.~(\ref{contrast}). For the mask with transmissions $\pm1$, $c=0$, the minima are dark, and $C=1$.

\section*{Back to the holes}

\textbf{Student:} Then my hexagonal $w$ also changes sign under some shift, and I get half the pitch.

\textbf{Lecturer:} Try it. Choose $\mathbf G_1,\mathbf G_2,\mathbf G_3$ from the ring at $120^\circ$ to each other, so that their sum is zero. A sign-changing shift $\mathbf s$ would need $e^{i\mathbf G_j\cdot\mathbf s}=-1$ for all three. The product of the three factors would be $-1$, but it must be $e^0=1$. No such shift exists.

\textbf{Student:} The square could still repeat at half the pitch for another reason.

\textbf{Lecturer:} Then compute it. Put the origin at a hole centre. The six ring coefficients of circular holes are equal and real, so
\begin{equation}
w=2a_1\sum_{j=1}^3\cos(\mathbf G_j\cdot\mathbf r).
\end{equation}
At a hole centre $w=6a_1$. Halfway to a neighbouring hole two cosines are $-1$ and one is $+1$, so $w=-2a_1$. The squares are $36a_1^2$ and $4a_1^2$, and half the pitch is not a period.

\textbf{Student:} Does the pair count agree?

\textbf{Lecturer:} Square $w$, or sort the 36 ordered pairs in Eq.~(\ref{ring}) by their difference vector. Both give
\begin{equation}
\begin{array}{rl}
\bar I=a_0^2+a_1^2\Big[\!\!&6+4\sum_j\cos(\mathbf G_j\cdot\mathbf r)\\[4pt]
&+\,4\sum_{i<j}\cos((\mathbf G_i-\mathbf G_j)\cdot\mathbf r)+2\sum_j\cos(2\mathbf G_j\cdot\mathbf r)\Big].
\end{array}
\label{hex}
\end{equation}
The last sum contains the doubled frequencies. The first sum keeps the original ones, since neighbouring members of the ring differ by another member.

\textbf{Student:} So what will my wafer see?

\textbf{Lecturer:} For a thin mask that transmits 1 inside the holes and 0 outside, integrating over one disc of radius $d/2$ gives
\begin{equation}
\rho=\frac{a_1}{a_0}=\frac{2J_1(Gd/2)}{Gd/2},
\end{equation}
where $J_1$ is the Bessel function. Here $\rho=$ 0.641. Besides the hole centres, watch the centres of the triangles formed by three neighbouring holes. There each cosine is $-1/2$ and $w=-3a_1$. In units of $a_0^2$ the intensities are:

\begin{center}
\begin{tabular}{lcc}
 & hole centre & triangle centre\\
\hline
wafer fixed at $z=mz_T$ & 23.5 & 0.854\\
wafer fixed at $z=(m+1/2)z_T$ & 8.11 & 8.55\\
average over $z_T$ & 15.8 & 4.70
\end{tabular}
\end{center}
Here $m$ is a positive integer.

\textbf{Student:} At the half-distance the triangle centres are brighter than the holes!

\textbf{Lecturer:} Yes, so a fixed wafer at that gap receives its stronger exposure in the wrong places. The sweep removes this dependence on the gap. Suppose the resist clears wherever the averaged intensity exceeds a threshold. Any threshold between the two entries in the last row clears the hole centres and leaves the triangle centres covered. You get your hexagonal array at the mask's own pitch. For half the period, use the line mask.

\section*{What each route assumes}

\textbf{Student:} Which premises did the two arguments share?

\textbf{Lecturer:} A scalar monochromatic plane wave at normal incidence, an endless periodic mask, a uniform gap without returning waves, and no evanescent waves at the wafer. The sweep has constant speed and length $z_T$. The thin-mask transmission entered where we computed coefficients, contrasts and the table.

\textbf{Student:} And where do they part?

\textbf{Lecturer:} The pair count assumes that the field can be expanded in diffraction orders. With one ring it needs no paraxial approximation. With several orders of a line mask it adds that approximation and yields Eq.~(\ref{many}).

The circle argument assumes Eq.~(\ref{single}), one transverse frequency besides the mean. It needs neither a list of orders nor a paraxial approximation to reach Eq.~(\ref{circle}). With a second ring, $\psi$ is a sum of two rotations about $c$ at different rates, and the pairing across a diameter no longer applies. The halved period requires one more property, that a shift reverses $w$. Lines have it, and your hexagonal holes do not.